# First-order g-tensor shifts of an axial O-minus hole centre: verification in Python

```python
# Result under test: an O-minus ion (2p^5) whose hole sits in p_z, with p_x and
# p_y higher in hole energy by gap, has to first order in zeta/gap
#     g_parallel = g_e,    g_perpendicular = g_e + 2*zeta/gap.
# zeta: one-electron spin-orbit constant (eV), zeta*l.s for each electron
# gap:  vertical hole excitation energy from p_z to p_x or p_y (eV)
# g_e:  free-electron g factor, taken positive
# The reference is a five-electron calculation in a finite magnetic field.
# Electron repulsion is left out: within the 2p^5 shell it only adds a constant.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

g_e = abs(const.physical_constants["electron g factor"][0])
mu_b = const.physical_constants["Bohr magneton in eV/T"][0]
k_b = const.k / const.e
h_ev = const.h / const.e
hartree = const.physical_constants["Hartree energy in eV"][0]
rest_energy = const.m_e * const.c**2 / const.e

# One-electron operators; orbital order x, y, z, each with spin up, down.
eps = np.zeros((3, 3, 3))
for a, b, c in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    eps[a, b, c] = 1.0
    eps[a, c, b] = -1.0
orbital = -1j * eps
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
l_one = [np.kron(orbital[i], np.eye(2)) for i in range(3)]
s_one = [np.kron(np.eye(3), pauli[i] / 2) for i in range(3)]
ls_one = sum(l_one[i] @ s_one[i] for i in range(3))


def annihilator(p):
    """Fermion annihilation operator of spin-orbital p in the full Fock space."""
    m = np.eye(1)
    for q in range(6):
        if q < p:
            factor = np.diag([1.0, -1.0])
        elif q == p:
            factor = np.array([[0.0, 1.0], [0.0, 0.0]])
        else:
            factor = np.eye(2)
        m = np.kron(m, factor)
    return m


ann = [annihilator(p) for p in range(6)]
number = np.diag(sum(a.T @ a for a in ann))
keep = np.where(np.isclose(number, 5))[0]
pair = np.array([[(ann[p].T @ ann[q])[np.ix_(keep, keep)]
                  for q in range(6)] for p in range(6)])


def many(one_body):
    """Five-electron matrix of a one-electron operator."""
    return np.einsum("pq,pqij->ij", one_body, pair)


L = [many(m) for m in l_one]
S = [many(m) for m in s_one]
LS = many(ls_one)


def hamiltonian(zeta, gap_x, gap_y):
    levels = np.kron(np.diag([-gap_x, -gap_y, 0.0]), np.eye(2))
    return many(levels) + zeta * LS


def g_value(axis, zeta, gap_x, gap_y, k=1.0, field=0.3):
    """g from the Zeeman splitting of the lowest doublet (field in T)."""
    h = hamiltonian(zeta, gap_x, gap_y)
    h = h + mu_b * field * (k * L[axis] + g_e * S[axis])
    e = np.linalg.eigvalsh(h)
    return (e[1] - e[0]) / (mu_b * field)


def odd_even(axis, zeta, gap_x, gap_y, k=1.0):
    """Parts of the g shift that are odd and even in zeta."""
    plus = g_value(axis, zeta, gap_x, gap_y, k) - g_e
    minus = g_value(axis, -zeta, gap_x, gap_y, k) - g_e
    return (plus - minus) / 2, (plus + minus) / 2


# Angular momentum algebra, and the sign reversal of spin-orbit coupling for a hole.
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(S[0] @ S[1] - S[1] @ S[0], 1j * S[2])
assert np.allclose(LS, -sum(L[i] @ S[i] for i in range(3)))

# First-order slopes and second-order coefficients for an axial centre.
z = 0.005
odd_perp, even_perp = odd_even(0, z, 1.0, 1.0)
odd_par, even_par = odd_even(2, z, 1.0, 1.0)
slope_perp, slope_par = odd_perp / z, odd_par / z
curve_perp, curve_par = even_perp / z**2, even_par / z**2
assert abs(slope_perp - 2) < 5e-4
assert abs(slope_par) < 5e-4
assert abs(curve_perp + 1 + g_e / 2) < 1e-3
assert abs(curve_par + g_e - 1) < 1e-3

# Unequal p_x and p_y energies: each shift is set by the other orbital.
assert abs(odd_even(0, z, 0.7, 0.9)[0] / z - 2 / 0.9) < 5e-4
assert abs(odd_even(1, z, 0.7, 0.9)[0] / z - 2 / 0.7) < 5e-4
assert abs(odd_even(2, z, 0.7, 0.9)[0] / z) < 5e-4
# A reduced orbital moment scales the first-order shift.
assert abs(odd_even(0, z, 1.0, 1.0, k=0.9)[0] / z - 1.8) < 5e-4


def doublet_formula(zeta, gap):
    lam = -zeta
    theta = 0.5 * np.arctan2(np.sqrt(2) * lam, gap - lam / 2)
    par = g_e - 2 * (g_e - 1) * np.sin(theta)**2
    perp = g_e * np.cos(theta)**2 - np.sqrt(2) * np.sin(2 * theta)
    return par, perp


# Closed form at strong mixing, where low-order expansions would fail.
strong = doublet_formula(0.3, 1.0)
assert abs(strong[0] - g_value(2, 0.3, 1.0, 1.0)) < 1e-7
assert abs(strong[1] - g_value(0, 0.3, 1.0, 1.0)) < 1e-7

# Worked example: rough values for a hole beside a cation vacancy.
zeta, gap, freq, temp = 0.015, 0.8, 9.5e9, 77.0
ratio = zeta / gap
shift = 2 * ratio
g_par, g_perp = g_e, g_e + shift
full_par = g_value(2, zeta, gap, gap)
full_perp = g_value(0, zeta, gap, gap)
second_par = -(g_e - 1) * ratio**2
second_perp = -(1 + g_e / 2) * ratio**2
assert abs((full_par - g_par) / second_par - 1) < 0.05
assert abs((full_perp - g_perp) / second_perp - 1) < 0.05

# Weight of the hole in p_x and p_y, from electron occupations.
ground = np.linalg.eigh(hamiltonian(zeta, gap, gap))[1][:, 0]
n_xy = many(np.diag([1.0, 1.0, 1.0, 1.0, 0.0, 0.0]))
weight = 4 - np.real(ground.conj() @ n_xy @ ground)
assert abs(weight / (ratio**2 / 2) - 1) < 0.05

# Resonance fields from the first-order g values; the perpendicular one is
# checked against the full splitting at the same field.
b_par = h_ev * freq / (g_par * mu_b)
b_perp = h_ev * freq / (g_perp * mu_b)
split = g_value(0, zeta, gap, gap, field=b_perp) * mu_b * b_perp
assert abs(split / (h_ev * freq) - 1) < 1e-3

# A hole in a degenerate p_x, p_y pair keeps its orbital moment; a splitting of
# the pair that is many times zeta quenches it.
g_pair = g_value(2, zeta, -gap, -gap)
assert abs(g_pair - g_e - 2) < 1e-6

# Neglected effects.
k_red = 0.9
cov_change = (k_red - 1) * shift
gap_x, gap_y = 0.75, 0.85
rh_x, rh_y = 2 * zeta / gap_y, 2 * zeta / gap_x
sigma = 0.1
nodes, weights = np.polynomial.hermite_e.hermegauss(9)
mean_inverse = np.sum(weights / (gap + sigma * nodes)) / np.sum(weights)
broad_change = 2 * zeta * mean_inverse - shift
assert abs(broad_change / (shift * sigma**2 / gap**2) - 1) < 0.1

# Kinetic energy of a screened hydrogenic 2p orbital, by quadrature.
z_eff = 4.2
norm = quad(lambda r: r**4 * np.exp(-z_eff * r), 0, 20)[0]
kin = quad(lambda r: 0.5 * np.exp(-z_eff * r)
           * ((2 * r - z_eff * r**2 / 2)**2 + 2 * r**2), 0, 20)[0] / norm
assert abs(kin - z_eff**2 / 8) < 1e-7
kinetic = kin * hartree
mass_change = -g_e * kinetic / rest_energy
# Spin splitting of a moving Dirac particle: energy is sqrt(1 + p^2 +- b), in
# units of the rest energy; its reduction should equal the kinetic energy.
t_test, b_test = 1e-3, 1e-5
dirac = (np.sqrt(1 + 2 * t_test + b_test)
         - np.sqrt(1 + 2 * t_test - b_test)) / b_test
assert abs((1 - dirac) / t_test - 1) < 0.01

thermal = 2 * np.exp(-gap / (k_b * temp))
barrier, attempt = 0.2, 1e13
hop_rate = attempt * np.exp(-barrier / (k_b * temp))
aniso_freq = shift * mu_b * b_perp / h_ev
t_average = barrier / (k_b * np.log(attempt / (2 * np.pi * aniso_freq)))
g_average = (g_par + 2 * g_perp) / 3
assert hop_rate < 1e-3 * 2 * np.pi * aniso_freq

print(f"free-electron g factor: {g_e:.6f}")
print(f"tested first-order slope, perpendicular: {slope_perp:.5f}")
print(f"tested first-order slope, parallel: {slope_par:.5f}")
print(f"tested second-order coefficient, perpendicular: {curve_perp:.4f}")
print(f"tested second-order coefficient, parallel: {curve_par:.4f}")
print(f"strong mixing zeta/gap = 0.3, g parallel: {strong[0]:.5f}")
print(f"strong mixing zeta/gap = 0.3, g perpendicular: {strong[1]:.5f}")
print(f"spin-orbit constant zeta: {zeta:.3f} eV")
print(f"orbital gap: {gap:.2f} eV")
print(f"ratio zeta/gap: {ratio:.5f}")
print(f"first-order perpendicular shift: {shift:.5f}")
print(f"first-order g parallel: {g_par:.5f}")
print(f"first-order g perpendicular: {g_perp:.5f}")
print(f"five-electron g parallel: {full_par:.5f}")
print(f"five-electron g perpendicular: {full_perp:.5f}")
print(f"second-order shift, parallel: {second_par:.2e}")
print(f"second-order shift, perpendicular: {second_perp:.2e}")
print(f"hole weight in p_x and p_y: {weight:.2e}")
print(f"microwave frequency: {freq / 1e9:.1f} GHz")
print(f"first-order resonance field, parallel: {b_par * 1e3:.2f} mT")
print(f"first-order resonance field, perpendicular: {b_perp * 1e3:.2f} mT")
print(f"first-order field separation: {(b_par - b_perp) * 1e3:.2f} mT")
print(f"g parallel if hole is in a degenerate p_x, p_y pair: {g_pair:.5f}")
print(f"orbital reduction factor k: {k_red:.2f}")
print(f"change of first-order perpendicular shift from k at fixed zeta: {cov_change:.5f}")
print(f"unequal gaps, p_x and p_y: {gap_x:.2f} and {gap_y:.2f} eV")
print(f"first-order shifts of g_xx and g_yy then: {rh_x:.5f} and {rh_y:.5f}")
print(f"standard deviation of gap: {sigma:.2f} eV")
print(f"change of mean first-order perpendicular shift from it: {broad_change:.2e}")
print(f"effective nuclear charge for 2p: {z_eff:.1f}")
print(f"2p kinetic energy: {kinetic:.1f} eV")
print(f"relativistic mass correction to g: {mass_change:.2e}")
print(f"temperature: {temp:.0f} K")
print(f"Boltzmann ratio for the vertical gap (not a thermal population): {thermal:.1e}")
print(f"hopping barrier: {barrier:.2f} eV")
print(f"hopping attempt rate: {attempt:.0e} 1/s")
print(f"hopping rate at this temperature: {hop_rate:.2g} 1/s")
print(f"frequency width of g anisotropy: {aniso_freq / 1e6:.0f} MHz")
print(f"temperature where hopping rate equals angular frequency width of g anisotropy: {t_average:.0f} K")
print(f"first-order g averaged over three axes: {g_average:.5f}")
print("tests ok")
```

Output:

```
free-electron g factor: 2.002319
tested first-order slope, perpendicular: 1.99999
tested first-order slope, parallel: 0.00003
tested second-order coefficient, perpendicular: -2.0011
tested second-order coefficient, parallel: -1.0023
strong mixing zeta/gap = 0.3, g parallel: 1.94037
strong mixing zeta/gap = 0.3, g perpendicular: 2.42993
spin-orbit constant zeta: 0.015 eV
orbital gap: 0.80 eV
ratio zeta/gap: 0.01875
first-order perpendicular shift: 0.03750
first-order g parallel: 2.00232
first-order g perpendicular: 2.03982
five-electron g parallel: 2.00197
five-electron g perpendicular: 2.03911
second-order shift, parallel: -3.52e-04
second-order shift, perpendicular: -7.04e-04
hole weight in p_x and p_y: 1.72e-04
microwave frequency: 9.5 GHz
first-order resonance field, parallel: 338.98 mT
first-order resonance field, perpendicular: 332.75 mT
first-order field separation: 6.23 mT
g parallel if hole is in a degenerate p_x, p_y pair: 4.00232
orbital reduction factor k: 0.90
change of first-order perpendicular shift from k at fixed zeta: -0.00375
unequal gaps, p_x and p_y: 0.75 and 0.85 eV
first-order shifts of g_xx and g_yy then: 0.03529 and 0.04000
standard deviation of gap: 0.10 eV
change of mean first-order perpendicular shift from it: 6.16e-04
effective nuclear charge for 2p: 4.2
2p kinetic energy: 60.0 eV
relativistic mass correction to g: -2.35e-04
temperature: 77 K
Boltzmann ratio for the vertical gap (not a thermal population): 8.7e-53
hopping barrier: 0.20 eV
hopping attempt rate: 1e+13 1/s
hopping rate at this temperature: 0.81 1/s
frequency width of g anisotropy: 175 MHz
temperature where hopping rate equals angular frequency width of g anisotropy: 255 K
first-order g averaged over three axes: 2.02732
tests ok
```
